# Starting-Point Dependence of G0W0 from a Hybrid Functional: a numerical check

```python
"""
Result under test: the diagonal G0W0 equation from a global hybrid,
  E_n = eps_n + <Sigma_x + Sigma_c(E_n) - alpha*Sigma_x - (1-alpha)*v_x - v_c>
      = <h + v_H + Sigma_x> + Sigma_c(E_n),
and its dependence on orbitals, energies in G0 and energies in W0.
alpha: Fock fraction; eps_n: hybrid eigenvalue; Sigma_x: Fock exchange;
v_x, v_c: PBE exchange and correlation potentials; Sigma_c: RPA correlation
self-energy; Z: quasiparticle factor. System: benzene, 6-31G, all electrons.
Algebra is in hartree; printed energies are in eV.
"""
from itertools import permutations, product
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, linear_sum_assignment
from pyscf import gto, dft, scf, lib

EV = physical_constants["Hartree energy in eV"][0]
R_CC, R_CH = 1.39, 1.09
atoms = []
for k in range(6):
    angle = k * np.pi / 3
    for symbol, radius in (("C", R_CC), ("H", R_CC + R_CH)):
        atoms.append((symbol, (radius * np.cos(angle),
                               radius * np.sin(angle), 0.0)))
mol = gto.M(atom=atoms, basis="6-31g", unit="Angstrom", verbose=0)
NO = mol.nelectron // 2
NMO = mol.nao_nr()
HOMO, LUMO = NO - 1, NO
overlap = mol.intor("int1e_ovlp")
core_h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")

mf = dft.RKS(mol).density_fit(auxbasis="cc-pvdz-jkfit")
mf.grids.level = 1
mf.conv_tol = 1e-9
mf.chkfile = None


def functional(alpha):
    if alpha == 0:
        return "PBE,PBE"
    if alpha == 1:
        return "HF,PBE"
    return f"{alpha}*HF+{1 - alpha}*PBE,PBE"


def diagonal(matrix, C):
    return np.einsum("mp,mn,np->p", C, matrix, C, optimize=True)


def rpa_modes(L, energies):
    """RPA excitation energies and their potentials in the fitted basis."""
    gaps = (energies[None, NO:] - energies[:NO, None]).ravel()
    B = L[:, :NO, NO:].reshape(len(L), -1) * np.sqrt(gaps)
    M = 4 * B.T @ B
    M[np.diag_indices_from(M)] += gaps**2
    squares, vectors = np.linalg.eigh(M)
    omega = np.sqrt(squares)
    return omega, np.sqrt(2) * (B @ vectors) / np.sqrt(omega)


def pole_data(L, energies_G, modes, n):
    omega, potentials = modes
    weights = (L[:, n, :].T @ potentials)**2
    side = np.where(np.arange(NMO) < NO, -1.0, 1.0)
    return energies_G[:, None] + side[:, None] * omega, weights


def sigma_c(z, poles, weights):
    return np.sum(weights / (z - poles))


def solve_qp(static, poles, weights):
    low = poles[:NO].max() + 1e-7
    high = poles[NO:].min() - 1e-7
    E = brentq(lambda x: x - static - sigma_c(x, poles, weights),
               low, high, xtol=1e-11)
    return E, 1 / (1 + np.sum(weights / (E - poles)**2))


def polarization(L, gaps, nu):
    Lia = L[:, :NO, NO:].reshape(len(L), -1)
    return -4 * (Lia * (gaps / (gaps**2 + nu**2))) @ Lia.T


def pair_gaps(energies):
    return (energies[None, NO:] - energies[:NO, None]).ravel()


# Self-consistent starting points and their one-shot quasiparticle energies
alphas = (0.0, 0.25, 0.5, 1.0)
data = {}
dm = None
L_ao = None
for alpha in alphas:
    mf.xc = functional(alpha)
    mf.kernel(dm0=dm)
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    C, e = np.array(mf.mo_coeff), np.array(mf.mo_energy)
    if L_ao is None:
        L_ao = np.concatenate([lib.unpack_tril(np.asarray(block))
                               for block in mf.with_df.loop()])
    J, K = mf.get_jk(mol, dm)
    L = C.T @ L_ao @ C
    d = dict(C=C, e=e, dm=dm, L=L, sx=diagonal(-K / 2, C),
             static=diagonal(core_h + J - K / 2, C), modes=rpa_modes(L, e))
    d["qp"] = {n: solve_qp(d["static"][n], *pole_data(L, e, d["modes"], n))
               for n in (HOMO - 1, HOMO, LUMO)}
    assert abs(d["qp"][HOMO][0] - d["qp"][HOMO - 1][0]) * EV < 0.01
    W0 = np.linalg.inv(np.eye(len(L)) - polarization(L, pair_gaps(e), 0.0))
    hh = L[:, HOMO, HOMO]
    d["bare"], d["screened"] = hh @ hh, hh @ W0 @ hh
    data[alpha] = d

# Hybrid potential: parts, occupation derivative, and eigenvalue identity
A = 0.25
h = data[A]
ni = mf._numint


def semilocal(xc, density):
    result = ni.nr_rks(mol, mf.grids, xc, density)
    return float(result[1]), np.asarray(result[2])


vx = diagonal(semilocal("PBE,", h["dm"])[1], h["C"])
vc = diagonal(semilocal(",PBE", h["dm"])[1], h["C"])
v_hyb = A * h["sx"] + (1 - A) * vx + vc
eri = mol.intor("int2e", aosym="s8")


def exchange_correlation_energy(density):
    K_exact = scf.hf.dot_eri_dm(eri, density, hermi=1)[1]
    fock = -0.25 * np.sum(density * K_exact)
    return (A * fock + (1 - A) * semilocal("PBE,", density)[0]
            + semilocal(",PBE", density)[0])


orbital = h["C"][:, HOMO]
step = 0.01
change = step * np.outer(orbital, orbital)
occupation_slope = (exchange_correlation_energy(h["dm"] + change)
                    - exchange_correlation_energy(h["dm"] - change)) / (2 * step)
assert abs(occupation_slope - v_hyb[HOMO]) * EV < 0.01

J_exact, K_exact = scf.hf.dot_eri_dm(eri, h["dm"], hermi=1)
eigen_exact = (diagonal(core_h + J_exact - A * K_exact / 2, h["C"])
               + (1 - A) * vx + vc)
fit_error = max(abs(eigen_exact[n] - h["e"][n]) for n in (HOMO, LUMO))
assert fit_error * EV < 0.02
for n in (HOMO, LUMO):
    assert abs(h["e"][n] + h["sx"][n] - v_hyb[n] - h["static"][n]) < 1e-4

# Pole sum against explicit inversion and imaginary-frequency quadrature
nodes, quad_weights = np.polynomial.legendre.leggauss(28)
frequencies = 0.5 * (1 + nodes) / (1 - nodes)
jacobian = 1.0 / (1 - nodes)**2
midgap = 0.5 * (h["e"][HOMO] + h["e"][LUMO])
test_points = (midgap, midgap + 0.1j)
integrals = np.zeros((2, 2), dtype=complex)
for nu, weight in zip(frequencies, quad_weights * jacobian):
    Wc = (np.linalg.inv(np.eye(len(h["L"]))
                        - polarization(h["L"], pair_gaps(h["e"]), nu))
          - np.eye(len(h["L"])))
    for i, n in enumerate((HOMO, LUMO)):
        Ln = h["L"][:, n, :]
        diagonal_W = np.sum(Ln * (Wc @ Ln), axis=0)
        for j, z in enumerate(test_points):
            x = z - h["e"]
            integrals[i, j] -= weight / np.pi * np.sum(
                x / (x**2 + nu**2) * diagonal_W)
quadrature_error = 0.0
for i, n in enumerate((HOMO, LUMO)):
    poles, weights = pole_data(h["L"], h["e"], h["modes"], n)
    for j, z in enumerate(test_points):
        quadrature_error = max(quadrature_error, abs(
            integrals[i, j] - sigma_c(z, poles, weights)))
assert quadrature_error * EV < 2e-3

# Match the alpha=0.5 levels to PBE levels by orbital overlap
p, q = data[0.0], data[0.5]
squared_overlap = (p["C"].T @ overlap @ q["C"])**2
occ_order = linear_sum_assignment(-squared_overlap[:NO, :NO])[1]
vir_order = linear_sum_assignment(-squared_overlap[NO:, NO:])[1] + NO
order = np.concatenate((occ_order, vir_order))
eq = q["e"][order]
Lq = q["L"][:, order][:, :, order]
static_q = q["static"][order]
assert abs(eq[HOMO] - q["e"][HOMO]) * EV < 0.01
assert abs(eq[LUMO] - q["e"][LUMO]) * EV < 0.01
pair_weight = squared_overlap[HOMO - 1:HOMO + 1, HOMO].sum()
moved_electrons = 2 * (NO - squared_overlap[:NO, :NO].sum())

# Response to energies in G0, with W0 held fixed
direction = eq - p["e"]
response = {}
for n in (HOMO, LUMO):
    E, Z = p["qp"][n]
    poles, weights = pole_data(p["L"], p["e"], p["modes"], n)
    sensitivity = Z * np.sum(weights / (E - poles)**2, axis=1)
    t = 0.01
    ends = [solve_qp(p["static"][n], *pole_data(
        p["L"], p["e"] + s * t * direction, p["modes"], n))[0]
        for s in (-1, 1)]
    assert abs((ends[1] - ends[0]) / (2 * t)
               - sensitivity @ direction) < 1e-5
    response[n] = (sensitivity[:NO].sum(), sensitivity[NO:].sum())

shift = 1e-3
shifted_modes = rpa_modes(p["L"], p["e"] + shift)
for n in (HOMO, LUMO):
    E_shifted = solve_qp(p["static"][n], *pole_data(
        p["L"], p["e"] + shift, shifted_modes, n))[0]
    assert abs((E_shifted - p["qp"][n][0]) / shift
               - (1 - p["qp"][n][1])) < 5e-4

# Screening at fixed PBE orbitals
gap0, gap1 = pair_gaps(p["e"]), pair_gaps(eq)
gap_change = gap1 - gap0
assert gap_change.min() > 0
identity = np.eye(len(p["L"]))


def screened_interaction(gaps, nu):
    return np.linalg.inv(identity - polarization(p["L"], gaps, nu))


static_change = screened_interaction(gap1, 0.0) - screened_interaction(gap0, 0.0)
assert np.linalg.eigvalsh(static_change).min() > -1e-9
assert np.linalg.eigvalsh(static_change).max() > 1e-3
high_nu = 2 * max(gap0.max(), gap1.max())
high_change = (polarization(p["L"], gap1, high_nu)
               - polarization(p["L"], gap0, high_nu))
assert np.linalg.eigvalsh(high_change).max() < 1e-10
assert np.linalg.eigvalsh(high_change).min() < -1e-6
nu, t = 0.3, 1e-3
W = screened_interaction(gap0, nu)
Lia = p["L"][:, :NO, NO:].reshape(len(p["L"]), -1)
dPi = 4 * (Lia * (gap_change * (gap0**2 - nu**2)
                  / (gap0**2 + nu**2)**2)) @ Lia.T
dW_difference = (screened_interaction(gap0 + t * gap_change, nu)
                 - screened_interaction(gap0 - t * gap_change, nu)) / (2 * t)
assert (np.abs(dW_difference - W @ dPi @ W).max()
        < 1e-4 * np.abs(dW_difference).max())
hh = p["L"][:, HOMO, HOMO]
fixed_screened = hh @ screened_interaction(gap1, 0.0) @ hh

# Switch orbitals, energies in G0 and energies in W0 separately
orbital_sets = ((p["L"], p["static"]), (Lq, static_q))
energy_sets = (p["e"], eq)
corner_modes = {(o, w): rpa_modes(orbital_sets[o][0], energy_sets[w])
                for o, w in ((0, 1), (1, 0), (1, 1))}
corner_modes[0, 0] = p["modes"]
corners = {}
for o, g, w in product((0, 1), repeat=3):
    L, static = orbital_sets[o]
    EH, EL = [solve_qp(static[n], *pole_data(
        L, energy_sets[g], corner_modes[o, w], n))[0] for n in (HOMO, LUMO)]
    corners[o, g, w] = np.array((EH, EL, EL - EH))
target = np.array((q["qp"][HOMO][0], q["qp"][LUMO][0],
                   q["qp"][LUMO][0] - q["qp"][HOMO][0]))
assert np.max(np.abs(corners[1, 1, 1] - target)) * EV < 0.01
contributions = [[], [], []]
for path in permutations(range(3)):
    state = [0, 0, 0]
    for switch in path:
        before = corners[tuple(state)]
        state[switch] = 1
        contributions[switch].append(corners[tuple(state)] - before)
contributions = np.array(contributions) * EV

start_gaps = np.array([d["e"][LUMO] - d["e"][HOMO] for d in data.values()])
qp_gaps = np.array([d["qp"][LUMO][0] - d["qp"][HOMO][0]
                    for d in data.values()])
assert np.ptp(qp_gaps) < np.ptp(start_gaps)

print(f"Benzene: C-C {R_CC:.2f} angstrom, C-H {R_CH:.2f} angstrom, basis 6-31G")
print(f"Occupied orbitals {NO}, all orbitals {NMO}, fitting functions {len(L_ao)}")
print(f"1 hartree = {EV:.6f} eV")
for alpha, d in data.items():
    eh, el = d["e"][HOMO] * EV, d["e"][LUMO] * EV
    (Eh, Zh), (El, Zl) = d["qp"][HOMO], d["qp"][LUMO]
    print(f"alpha={alpha:.2f} start: HOMO {eh:.3f}, LUMO {el:.3f}, "
          f"gap {el - eh:.3f} eV")
    print(f"  G0W0: HOMO {Eh * EV:.3f}, LUMO {El * EV:.3f}, "
          f"gap {(El - Eh) * EV:.3f} eV; Z(HOMO) {Zh:.4f}, Z(LUMO) {Zl:.4f}")
    print(f"  HOMO self-repulsion: bare {d['bare'] * EV:.3f}, "
          f"statically screened {d['screened'] * EV:.3f} eV")
print(f"Range over alpha: starting gap {np.ptp(start_gaps) * EV:.3f} eV, "
      f"G0W0 gap {np.ptp(qp_gaps) * EV:.3f} eV")
for name, n in (("HOMO", HOMO), ("LUMO", LUMO)):
    E, Z = h["qp"][n]
    poles, weights = pole_data(h["L"], h["e"], h["modes"], n)
    e = h["e"][n]
    sc_start = sigma_c(e, poles, weights)
    Z_start = 1 / (1 + np.sum(weights / (e - poles)**2))
    linear = e + Z_start * (h["sx"][n] + sc_start - v_hyb[n])
    print(f"PBE0 {name}: Sigma_x {h['sx'][n] * EV:.3f}, v_x {vx[n] * EV:.3f}, "
          f"v_c {vc[n] * EV:.3f} eV")
    print(f"  subtracted: Fock {A * h['sx'][n] * EV:.3f}, local "
          f"{((1 - A) * vx[n] + vc[n]) * EV:.3f}, total {v_hyb[n] * EV:.3f} eV")
    print(f"  static part S {h['static'][n] * EV:.3f}, Sigma_c(E) "
          f"{sigma_c(E, poles, weights) * EV:.3f}, E {E * EV:.3f} eV")
    print(f"  linearized: Sigma_c(eps) {sc_start * EV:.3f} eV, "
          f"Z(eps) {Z_start:.4f}, E {linear * EV:.3f} eV")
    print(f"  Fock subtraction omitted: linearized error "
          f"{Z_start * A * h['sx'][n] * EV:.3f} eV")
print(f"Occupation derivative of hybrid E_xc, HOMO: {occupation_slope * EV:.3f} eV")
print(f"Largest frontier eigenvalue fitting error: {fit_error * EV:.5f} eV")
print(f"Largest self-energy quadrature difference: {quadrature_error * EV:.2e} eV")
print("PBE to alpha=0.50, orbital change:")
print(f"  HOMO weight in PBE HOMO pair {pair_weight:.5f}; "
      f"electrons outside PBE occupied space {moved_electrons:.4f}")
print(f"  smallest increase of a matched pair gap {gap_change.min() * EV:.3f} eV")
print(f"  PBE-orbital HOMO static W: PBE gaps {p['screened'] * EV:.3f}, "
      f"alpha=0.50 gaps {fixed_screened * EV:.3f} eV")
for name, n in (("HOMO", HOMO), ("LUMO", LUMO)):
    print(f"PBE {name} response to G0 levels: occupied {response[n][0]:.4f}, "
          f"empty {response[n][1]:.4f}, sum {sum(response[n]):.4f}")
print("PBE to alpha=0.50, mean contributions over six switching orders (eV):")
for name, values in zip(("orbitals", "G0 energies", "W0 energies"), contributions):
    mean = values.mean(axis=0)
    print(f"  {name}: HOMO {mean[0]:.3f}, LUMO {mean[1]:.3f}, gap {mean[2]:.3f}; "
          f"gap range {values[:, 2].min():.3f} to {values[:, 2].max():.3f}")
total = (corners[1, 1, 1] - corners[0, 0, 0]) * EV
print(f"  total: HOMO {total[0]:.3f}, LUMO {total[1]:.3f}, gap {total[2]:.3f}")
print("done: every assertion held")
```

It prints:

```
Benzene: C-C 1.39 angstrom, C-H 1.09 angstrom, basis 6-31G
Occupied orbitals 21, all orbitals 66, fitting functions 558
1 hartree = 27.211386 eV
alpha=0.00 start: HOMO -6.024, LUMO -0.607, gap 5.417 eV
  G0W0: HOMO -8.000, LUMO 3.029, gap 11.029 eV; Z(HOMO) 0.8460, Z(LUMO) 0.8461
  HOMO self-repulsion: bare 8.921, statically screened 7.065 eV
alpha=0.25 start: HOMO -7.086, LUMO 0.302, gap 7.388 eV
  G0W0: HOMO -8.258, LUMO 3.183, gap 11.441 eV; Z(HOMO) 0.8870, Z(LUMO) 0.8907
  HOMO self-repulsion: bare 8.862, statically screened 7.185 eV
alpha=0.50 start: HOMO -8.139, LUMO 1.194, gap 9.333 eV
  G0W0: HOMO -8.443, LUMO 3.278, gap 11.721 eV; Z(HOMO) 0.9124, Z(LUMO) 0.9172
  HOMO self-repulsion: bare 8.806, statically screened 7.279 eV
alpha=1.00 start: HOMO -10.219, LUMO 2.930, gap 13.149 eV
  G0W0: HOMO -8.693, LUMO 3.406, gap 12.100 eV; Z(HOMO) 0.9421, Z(LUMO) 0.9473
  HOMO self-repulsion: bare 8.702, statically screened 7.417 eV
Range over alpha: starting gap 7.732 eV, G0W0 gap 1.071 eV
PBE0 HOMO: Sigma_x -16.252, v_x -12.263, v_c -1.340 eV
  subtracted: Fock -4.063, local -10.537, total -14.600 eV
  static part S -8.738, Sigma_c(E) 0.480, E -8.258 eV
  linearized: Sigma_c(eps) 0.335 eV, Z(eps) 0.8924, E -8.262 eV
  Fock subtraction omitted: linearized error -3.626 eV
PBE0 LUMO: Sigma_x -8.256, v_x -12.104, v_c -1.282 eV
  subtracted: Fock -2.064, local -10.360, total -12.424 eV
  static part S 4.470, Sigma_c(E) -1.288, E 3.183 eV
  linearized: Sigma_c(eps) -0.959 eV, Z(eps) 0.9028, E 3.199 eV
  Fock subtraction omitted: linearized error -1.863 eV
Occupation derivative of hybrid E_xc, HOMO: -14.600 eV
Largest frontier eigenvalue fitting error: 0.00029 eV
Largest self-energy quadrature difference: 3.23e-09 eV
PBE to alpha=0.50, orbital change:
  HOMO weight in PBE HOMO pair 0.99942; electrons outside PBE occupied space 0.0058
  smallest increase of a matched pair gap 3.916 eV
  PBE-orbital HOMO static W: PBE gaps 7.065, alpha=0.50 gaps 7.311 eV
PBE HOMO response to G0 levels: occupied 0.1117, empty 0.0424, sum 0.1540
PBE LUMO response to G0 levels: occupied 0.0330, empty 0.1208, sum 0.1539
PBE to alpha=0.50, mean contributions over six switching orders (eV):
  orbitals: HOMO -0.116, LUMO -0.115, gap 0.002; gap range -0.017 to 0.022
  G0 energies: HOMO -0.138, LUMO 0.135, gap 0.273; gap range 0.204 to 0.344
  W0 energies: HOMO -0.189, LUMO 0.228, gap 0.416; gap range 0.343 to 0.492
  total: HOMO -0.443, LUMO 0.249, gap 0.692
done: every assertion held
```
